# Bandwidth-Efficiency Product of a Thin Germanium Photodiode, With and Without Mirror: verification in Python

```python
"""
Result under test: for a thin germanium photodiode at normal incidence,
    efficiency * bandwidth -> (1 - R) * kappa * alpha * v,
independent of thickness d. A perfect back mirror doubles this if the
front is reflection-free and interference is averaged out.
alpha: absorption coefficient; v: saturated carrier speed; R: front
reflectance; kappa: number fixed by the half-power condition.
Bandwidth means photocurrent amplitude reduced to 1/sqrt(2).
SI units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical values for a Ge-on-Si photodiode
wavelength = 1550e-9
alpha = 2000e2
speed = 6e4
thickness = 500e-9
field = 5e6
index = 4.2
permittivity = 16 * const.epsilon_0
diameter = 8e-6
load = 50.0
temperature = 300.0

nodes, weights = np.polynomial.legendre.leggauss(60)


def uniform_response(x):
    """Transform of the falling triangular current, x = omega*d/v."""
    return 2 / (1j * x) * (1 - (1 - np.exp(-1j * x)) / (1j * x))


def pair_response(freq, d, v_e, v_h, profile):
    """Integrate the induced current over the birth positions of pairs."""
    z = d * (nodes + 1) / 2
    generation = weights * profile(z)
    iw = 2j * np.pi * freq
    electron = v_e / d * (1 - np.exp(-iw * (d - z) / v_e)) / iw
    hole = v_h / d * (1 - np.exp(-iw * z / v_h)) / iw
    return np.sum(generation * (electron + hole)) / np.sum(generation)


def half_power(response, scale):
    return brentq(lambda f: abs(response(f))**2 - 0.5,
                  0.05 * scale, scale, rtol=1e-12)


def pair_bandwidth(d, v_e, v_h, profile):
    return half_power(lambda f: pair_response(f, d, v_e, v_h, profile),
                      max(v_e, v_h) / d)


def flat(z):
    return np.ones_like(z)


def single_pass(d):
    return lambda z: np.exp(-alpha * z)


def double_pass(d):
    return lambda z: np.exp(-alpha * z) + np.exp(-alpha * (2 * d - z))


# Count moving carriers in time and transform their current
births = (np.arange(2000) + 0.5) / 2000
times = (np.arange(2000) + 0.5) / 2000
moving = ((births[:, None] + times < 1).mean(axis=0)
          + (births[:, None] - times > 0).mean(axis=0))
for x in (0.7, 2.0, 3.5, 6.0):
    counted = np.mean(moving * np.exp(-1j * x * times))
    assert abs(counted - uniform_response(x)) < 1e-3

x_half = brentq(lambda x: 2 - 2*np.cos(x) + x*x - 2*x*np.sin(x)
                - x**4 / 8, 1.0, 6.0)
kappa = x_half / (2 * np.pi)
f_thin = pair_bandwidth(thickness, speed, speed, flat)
assert abs(f_thin * thickness / speed / kappa - 1) < 1e-8

# Product at finite absorption, including the changed birth profile
limit = kappa * alpha * speed
sweep = []
for d in np.array([125, 250, 500, 1000, 5000]) * 1e-9:
    ad = alpha * d
    f_one = pair_bandwidth(d, speed, speed, single_pass(d))
    f_two = pair_bandwidth(d, speed, speed, double_pass(d))
    # Integrate local absorption along the light path
    eta_one = quad(lambda z: alpha * np.exp(-alpha * z), 0, d)[0]
    eta_two = quad(lambda z: alpha * double_pass(d)(z), 0, d)[0]
    assert abs(f_two / f_one - 1) < 1e-8
    assert abs(eta_two * f_two / (eta_one * f_one)
               - (1 + np.exp(-ad))) < 1e-7
    if ad < 0.3:
        assert abs(eta_one * f_one / limit - (1 - ad / 2)) < ad**2
        assert abs(eta_two * f_two / (2 * limit) - (1 - ad)) < ad**2
    sweep.append((d, eta_one, eta_two, f_one,
                  eta_one * f_one, eta_two * f_two))
assert sweep[-1][4] < 0.7 * limit

# Unequal velocities: inverse-thickness scaling and effect of the mirror
v_electron, v_hole = 7e4, 6e4
f_unequal = pair_bandwidth(thickness, v_electron, v_hole, flat)
f_double = pair_bandwidth(2 * thickness, v_electron, v_hole, flat)
assert abs(f_unequal / f_double - 2) < 1e-8
f_un_one = pair_bandwidth(thickness, v_electron, v_hole,
                          single_pass(thickness))
f_un_two = pair_bandwidth(thickness, v_electron, v_hole,
                          double_pass(thickness))
assert abs(f_un_two / f_un_one - 1) < 0.01


def mirror_efficiency(reflectance, ad):
    loss = np.exp(-2 * ad)
    return (1 - reflectance) * (1 - loss) / (1 - reflectance * loss)


def bounce_sum(reflectance, ad):
    power, absorbed = 1 - reflectance, 0.0
    for _ in range(500):
        remaining = power * np.exp(-2 * ad)
        absorbed += power - remaining
        power = reflectance * remaining
    return absorbed


def wave_absorption(phase, front_index, layer_index):
    """Match fields at the front; the field vanishes at the mirror."""
    ratio = -1j * front_index * np.tan(phase) / layer_index
    reflected = (ratio - 1) / (ratio + 1)
    return 1 - abs(reflected)**2


bare_R = ((index - 1) / (index + 1))**2
ad = alpha * thickness
for test_ad in (0.01, ad, 0.5):
    phases = np.pi * (np.arange(2000) + 0.5) / 2000 + 0.5j * test_ad
    fringe_mean = np.mean(wave_absorption(phases, 1.0, index))
    formula = mirror_efficiency(bare_R, test_ad)
    assert abs(fringe_mean - formula) < 1e-8
    assert abs(bounce_sum(bare_R, test_ad) - formula) < 1e-10
bare_gain = mirror_efficiency(bare_R, ad) / (
    (1 - bare_R) * (1 - np.exp(-ad)))
tiny = 1e-5
tiny_gain = bounce_sum(bare_R, tiny) / (
    (1 - bare_R) * (1 - np.exp(-tiny)))
assert abs(tiny_gain - 2 / (1 - bare_R)) < 1e-3

# Standing-wave correction for weak absorption and reflection-free front
k0 = 2 * np.pi / wavelength
for d in (310e-9, 420e-9, thickness):
    weak_alpha = alpha / 100
    layer = index + 1j * weak_alpha / (2 * k0)
    wave_gain = wave_absorption(layer * k0 * d, index, layer) / (
        2 * weak_alpha * d)
    phase = 2 * index * k0 * d
    standing_factor = 1 - np.sin(phase) / phase
    assert abs(wave_gain - standing_factor) < 0.005
standing_bound = 1 / (2 * index * k0 * thickness)


def diffusion_response(freq, diffusion, blocking, cells=300):
    """Finite-volume drift and diffusion of one of two equal carriers."""
    h = thickness / cells
    flux = np.zeros((cells + 1, cells))
    i = np.arange(1, cells)
    flux[i, i - 1] = speed / 2 + diffusion / h
    flux[i, i] = speed / 2 - diffusion / h
    flux[-1, -1] = 2 * diffusion / h
    if not blocking:
        flux[0, 0] = -2 * diffusion / h
    matrix = flux[1:] - flux[:-1] + 2j*np.pi*freq*h*np.eye(cells)
    density = np.linalg.solve(matrix, np.full(cells, h / thickness))
    current = flux @ density
    mean = (current[1:-1].sum() + (current[0] + current[-1]) / 2) / cells
    return 2 * mean


diffusion = 25e-4  # rough high-field value
peclet = speed * thickness / diffusion
dc_absorbing = diffusion_response(0, diffusion, False).real
dc_blocking = diffusion_response(0, diffusion, True).real
assert abs(dc_absorbing - (1/np.tanh(peclet/2) - 2/peclet)) < 0.002
assert abs(dc_blocking - 1) < 1e-8
small_diffusion = speed * thickness / 400
assert abs(diffusion_response(f_thin, small_diffusion, True)
           - uniform_response(x_half)) < 0.02
f_absorbing = half_power(
    lambda f: diffusion_response(f, diffusion, False) / dc_absorbing,
    speed / thickness)
f_blocking = half_power(
    lambda f: diffusion_response(f, diffusion, True) / dc_blocking,
    speed / thickness)

# Electrical loading
area = np.pi * diameter**2 / 4


def rc_frequency(d):
    return d / (2 * np.pi * load * permittivity * area)


f_rc = rc_frequency(thickness)
f_loaded = half_power(
    lambda f: uniform_response(2*np.pi*f*thickness/speed)
    / (1 + 1j*f/f_rc), speed / thickness)
d_cross = brentq(lambda d: rc_frequency(d) - kappa*speed/d,
                 20e-9, 5000e-9)

# Other neglected effects, with rough material parameters
transit = thickness / speed
optical_trip = 2 * index * thickness / const.c
doping = 1e21
field_change = const.e * doping * thickness / permittivity
photon_energy = const.h * const.c / wavelength
incident_power = 1e-4
# Mean dwell per carrier is half the full transit time
photo_density = (sweep[2][1] * incident_power / photon_energy
                 * transit / 2 / (area * thickness))
ionisations = 1e9 * np.exp(-1.3e8 / field) * thickness
gap = 0.77 * const.e
reduced_mass = 0.02 * const.m_e


def decay_constant(energy):
    return np.sqrt(4*reduced_mass/gap * (gap**2/4 - energy**2)) / const.hbar


angle_integral = quad(lambda a: decay_constant(gap/2*np.sin(a))
                      * np.cos(a), -np.pi/2, np.pi/2)[0]
tunnel_exponent = 2 * (gap/2) * angle_integral / (const.e * field)
tunnel_formula = (np.pi*np.sqrt(reduced_mass)*gap**1.5
                  / (2*const.hbar*const.e*field))
assert abs(tunnel_exponent / tunnel_formula - 1) < 1e-7
edge_width = ((const.e*field*const.hbar)**2/(2*reduced_mass))**(1/3)
detuning = photon_energy - gap
heating = 50.0
gap_slope = 0.4e-3 * const.e
heated_factor = np.sqrt((detuning + gap_slope*heating) / detuning)

print(f"Wavelength: {wavelength*1e9:.0f} nm; temperature: {temperature:.0f} K")
print(f"Absorption coefficient (rough): {alpha/100:.0f} cm^-1")
print(f"Carrier speed (rough): {speed*100:.2e} cm/s")
print(f"Thickness: {thickness*1e9:.0f} nm; alpha*d: {ad:.3f}")
print(f"Field: {field/1e8:.3f} MV/cm; voltage drop: {field*thickness:.2f} V")
print(f"Half-power x: {x_half:.4f}; kappa: {kappa:.4f} (dimensionless)")
print(f"Full transit time: {transit*1e12:.2f} ps")
print(f"Thin-layer bandwidth: {f_thin/1e9:.2f} GHz")
print(f"Thin-limit product, no mirror: {limit/1e9:.3f} GHz")
print(f"Thin-limit product, mirror: {2*limit/1e9:.3f} GHz")
print(f"Same no-mirror limit: {limit:.3e} Hz")
print("Finite absorption, R=0: d nm | eta | eta mirror | f GHz | products GHz")
for d, e1, e2, f, p1, p2 in sweep:
    print(f"{d*1e9:.0f} | {e1:.4f} | {e2:.4f} | {f/1e9:.2f} | "
          f"{p1/1e9:.3f}, {p2/1e9:.3f}")
print(f"Example mirror gain at finite absorption: {sweep[2][5]/sweep[2][4]:.4f}")
print(f"Refractive index (rough): {index:.1f}; bare front R: {bare_R:.3f}")
print(f"Bare-front mirror gain: {bare_gain:.3f}; thin limit: {tiny_gain:.3f}")
print(f"Weak-absorption standing-wave factor at example d: {standing_factor:.4f}")
print(f"Standing-wave correction bound: {100*standing_bound:.2f} %")
print(f"Optical round trip: {optical_trip*1e15:.1f} fs")
print(f"Unequal speeds (away from lit face, toward it): {v_electron*100:.1e}, {v_hole*100:.1e} cm/s")
print(f"Uniform-generation bandwidth, unequal speeds: {f_unequal/1e9:.2f} GHz")
print(f"Mirror bandwidth shift, unequal speeds: {100*(f_un_two/f_un_one-1):.3f} %")
print(f"Diameter: {diameter*1e6:.1f} um; load: {load:.0f} ohm")
print(f"Relative permittivity (rough): {permittivity/const.epsilon_0:.1f}")
print(f"Capacitance: {permittivity*area/thickness*1e15:.2f} fF")
print(f"RC bandwidth: {f_rc/1e9:.1f} GHz; combined: {f_loaded/1e9:.2f} GHz")
print(f"Thickness where RC and transit bandwidths match: {d_cross*1e9:.1f} nm")
print(f"Diffusion coefficient (rough): {diffusion*1e4:.1f} cm2/s")
print(f"v*d/D: {peclet:.2f} (dimensionless)")
print(f"Absorbing wrong contacts: charge factor {dc_absorbing:.4f}, "
      f"bandwidth {f_absorbing/1e9:.2f} GHz")
print(f"Blocking wrong contacts: charge factor {dc_blocking:.4f}, "
      f"bandwidth {f_blocking/1e9:.2f} GHz")
print(f"Product factors with diffusion: absorbing "
      f"{dc_absorbing*f_absorbing/f_thin:.4f}, blocking "
      f"{dc_blocking*f_blocking/f_thin:.4f}")
print(f"Background doping (rough): {doping/1e6:.1e} cm^-3")
print(f"Field change from doping: {field_change/1e8:.4f} MV/cm")
print(f"Incident power: {incident_power*1e3:.2f} mW")
print(f"Mean density of each photocarrier: {photo_density/1e6:.2e} cm^-3")
print(f"Impact ionisations per hole crossing (rough): {ionisations:.1e}")
print(f"Direct gap (rough): {gap/const.e:.3f} eV")
print(f"Reduced mass (rough): {reduced_mass/const.m_e:.3f} electron masses")
print(f"Direct tunnelling exponent: {tunnel_exponent:.1f} (dimensionless)")
print(f"Photon energy: {photon_energy/const.e:.4f} eV")
print(f"Photon energy above gap: {detuning/const.e*1000:.1f} meV")
print(f"Field-broadening energy: {edge_width/const.e*1000:.1f} meV")
print(f"Heating: {heating:.0f} K; gap slope: "
      f"-{gap_slope/const.e*1000:.2f} meV/K")
print(f"Square-root-edge absorption factor after heating: {heated_factor:.3f}")
print("tests ok")
```

It prints:

```
Wavelength: 1550 nm; temperature: 300 K
Absorption coefficient (rough): 2000 cm^-1
Carrier speed (rough): 6.00e+06 cm/s
Thickness: 500 nm; alpha*d: 0.100
Field: 0.050 MV/cm; voltage drop: 2.50 V
Half-power x: 3.4767; kappa: 0.5533 (dimensionless)
Full transit time: 8.33 ps
Thin-layer bandwidth: 66.40 GHz
Thin-limit product, no mirror: 6.640 GHz
Thin-limit product, mirror: 13.280 GHz
Same no-mirror limit: 6.640e+09 Hz
Finite absorption, R=0: d nm | eta | eta mirror | f GHz | products GHz
125 | 0.0247 | 0.0488 | 265.60 | 6.558, 12.953
250 | 0.0488 | 0.0952 | 132.80 | 6.477, 12.637
500 | 0.0952 | 0.1813 | 66.39 | 6.318, 12.035
1000 | 0.1813 | 0.3297 | 33.19 | 6.016, 10.941
5000 | 0.6321 | 0.8647 | 6.58 | 4.160, 5.691
Example mirror gain at finite absorption: 1.9048
Refractive index (rough): 4.2; bare front R: 0.379
Bare-front mirror gain: 2.761; thin limit: 3.219
Weak-absorption standing-wave factor at example d: 1.0569
Standing-wave correction bound: 5.87 %
Optical round trip: 14.0 fs
Unequal speeds (away from lit face, toward it): 7.0e+06, 6.0e+06 cm/s
Uniform-generation bandwidth, unequal speeds: 71.15 GHz
Mirror bandwidth shift, unequal speeds: -0.277 %
Diameter: 8.0 um; load: 50 ohm
Relative permittivity (rough): 16.0
Capacitance: 14.24 fF
RC bandwidth: 223.5 GHz; combined: 62.76 GHz
Thickness where RC and transit bandwidths match: 272.5 nm
Diffusion coefficient (rough): 25.0 cm2/s
v*d/D: 12.00 (dimensionless)
Absorbing wrong contacts: charge factor 0.8333, bandwidth 55.06 GHz
Blocking wrong contacts: charge factor 1.0000, bandwidth 50.37 GHz
Product factors with diffusion: absorbing 0.6910, blocking 0.7586
Background doping (rough): 1.0e+15 cm^-3
Field change from doping: 0.0057 MV/cm
Incident power: 0.10 mW
Mean density of each photocarrier: 1.23e+13 cm^-3
Impact ionisations per hole crossing (rough): 2.6e-09
Direct gap (rough): 0.770 eV
Reduced mass (rough): 0.020 electron masses
Direct tunnelling exponent: 108.7 (dimensionless)
Photon energy: 0.7999 eV
Photon energy above gap: 29.9 meV
Field-broadening energy: 36.2 meV
Heating: 50 K; gap slope: -0.40 meV/K
Square-root-edge absorption factor after heating: 1.292
tests ok
```
